# A failing check and its repair

Subject: Momentum and position matrix elements, and oscillator strengths from approximate states.

```python
"""Result under test: p_mn = i m omega_mn r_mn for bound eigenstates of
H = p^2/2m + V(r) with V local, and its failure for approximate states.
Hartree atomic units. omega = E_m - E_n, z = <m|z|n>, and for real functions
P = Im<m|p_z|n> = -<m|d/dz|n>, so that the relation reads P = omega*z.
Oscillator strengths, s -> p summed over the three p states:
length f_L = 2*omega*z^2, velocity f_V = 2*P^2/omega.
Trial functions: phi_s ~ exp(-a r^2), phi_p ~ z exp(-b r^2)."""
import numpy as np
import sympy as sp
from scipy.constants import physical_constants
from scipy.interpolate import make_interp_spline
from scipy.linalg import eigh
from scipy.optimize import minimize, minimize_scalar

HARTREE_EV = physical_constants["Hartree energy in eV"][0]

# ---- Exact hydrogen states, symbolic; c is the cosine of the polar angle
r = sp.symbols("r", positive=True)
c = sp.symbols("c", real=True)
states = {
    "1s": sp.exp(-r),
    "2s": (2 - r) * sp.exp(-r / 2),
    "2p": r * c * sp.exp(-r / 2),
    "3p": r * (6 - r) * c * sp.exp(-r / 3),
    "3d": r**2 * (3 * c**2 - 1) * sp.exp(-r / 3),
}


def sym_inner(f, g):
    over_angle = sp.integrate(sp.expand(f * g * r**2), (c, -1, 1))
    return sp.simplify(2 * sp.pi * sp.integrate(sp.expand(over_angle), (r, 0, sp.oo)))


def sym_energy(f):
    radial = sp.diff(r**2 * sp.diff(f, r), r) / r**2
    angular = sp.diff((1 - c**2) * sp.diff(f, c), c) / r**2
    value = sp.simplify((-(radial + angular) / 2 - f / r) / f)
    assert not value.free_symbols  # the function is an eigenstate
    return value


def sym_dz(f):
    return c * sp.diff(f, r) + (1 - c**2) / r * sp.diff(f, c)


energy = {k: sym_energy(f) for k, f in states.items()}
norm = {k: sp.sqrt(sym_inner(f, f)) for k, f in states.items()}
print("Exact hydrogen, atomic units: gap, z, omega*z, P")
exact_f = None
for m, n in [("2p", "1s"), ("3p", "1s"), ("3d", "2p"), ("2p", "2s")]:
    scale = norm[m] * norm[n]
    gap = energy[m] - energy[n]
    z_mn = sym_inner(states[m], r * c * states[n]) / scale
    P_mn = -sym_inner(states[m], sym_dz(states[n])) / scale
    assert sp.simplify(P_mn - gap * z_mn) == 0
    assert abs(float(z_mn)) > 0.1
    print(f"  <{m}|..|{n}>: {float(gap):.6f} {float(z_mn):.6f} "
          f"{float(gap * z_mn):.6f} {float(P_mn):.6f}")
    if (m, n) == ("2p", "1s"):
        exact_gap = float(gap)
        exact_f = sp.simplify(2 * gap * z_mn**2)
        exact_fv = sp.simplify(2 * P_mn**2 / gap)
assert exact_f == sp.Rational(8192, 19683) and exact_fv == exact_f
exact_f = float(exact_f)
print(f"Exact 1s-2p oscillator strength, both forms: {exact_f:.6f}")

# ---- One-dimensional well, without and with a separable nonlocal potential
h = 0.05
index = np.arange(-160, 161)
x = h * index
diff = index[:, None] - index[None, :]
safe = np.where(diff == 0, 1, diff)
kinetic = np.where(diff == 0, np.pi**2 / 6, (-1.0) ** np.abs(diff) / safe**2) / h**2
local_H = kinetic + np.diag(0.5 * x**2 + 0.2 * x**3 + 0.1 * x**4)
projector = np.exp(-((x - 0.5) ** 2))
strength = 1.0


def well_elements(hamiltonian, m, n):
    levels, vectors = np.linalg.eigh(hamiltonian)
    psi = vectors / np.sqrt(h)
    slope = make_interp_spline(x, psi[:, n], k=7).derivative()(x)
    x_mn = h * np.sum(psi[:, m] * x * psi[:, n])
    P = -h * np.sum(psi[:, m] * slope)
    g_m, g_n = h * projector @ psi[:, m], h * projector @ psi[:, n]
    xg_m, xg_n = h * (x * projector) @ psi[:, m], h * (x * projector) @ psi[:, n]
    commutator = strength * (xg_m * g_n - g_m * xg_n)
    return np.sign(x_mn) * np.array([(levels[m] - levels[n]) * x_mn, P, commutator])


for m, n in [(1, 0), (2, 0), (2, 1), (3, 0)]:
    wx, P, _ = well_elements(local_H, m, n)
    assert abs(P - wx) < 1e-6
wx, P, _ = well_elements(local_H, 1, 0)
print(f"1D local well, states 1,0: omega*x = {wx:.6f}, P = {P:.6f} a.u.")
nonlocal_H = local_H + strength * h * np.outer(projector, projector)
wx, P, comm = well_elements(nonlocal_H, 1, 0)
assert abs(P - wx - comm) < 1e-6 and abs(P - wx) > 1e-3
print(f"Nonlocal term added (strength {strength:.1f} a.u.): omega*x = {wx:.6f}, "
      f"P = {P:.6f} a.u.")
print(f"  commutator <1|[x,V_nl]|0> = {comm:.6f} a.u.")

# ---- Ring of length 2 pi: plane waves with wave numbers 1 and 2
nodes, weights = np.polynomial.legendre.leggauss(60)
angle, ring_w = np.pi * (nodes + 1), np.pi * weights
k_m, k_n = 1, 2


def wave(k, q):
    return np.exp(1j * k * q) / np.sqrt(2 * np.pi)


ring_p = np.sum(ring_w * wave(k_m, angle).conj() * k_n * wave(k_n, angle))
ring_x = np.sum(ring_w * wave(k_m, angle).conj() * angle * wave(k_n, angle))
ring_gap = (k_m**2 - k_n**2) / 2


def surface(q):
    left = wave(k_m, q).conj()
    right = wave(k_n, q)
    return -0.5 * (left * (right + 1j * k_n * q * right) + 1j * k_m * left * q * right)


ring_B = surface(2 * np.pi) - surface(0.0)
assert abs(1j * ring_p - (-ring_gap * ring_x - ring_B)) < 1e-10
assert abs(ring_p - 1j * ring_gap * ring_x) > 1
print(f"Ring, k = {k_m},{k_n}: |p| = {abs(ring_p):.6f}, "
      f"i*omega*x = {(1j * ring_gap * ring_x).real:.6f} a.u.")
print(f"  imaginary part of surface term B = {ring_B.imag:.6f} a.u.")

# ---- Gaussian trial functions on a quadrature grid, numerical derivatives
rn, rw = np.polynomial.legendre.leggauss(140)
cn, cw = np.polynomial.legendre.leggauss(8)
R_MAX = 26.0
radius = (0.5 * R_MAX * (rn + 1))[:, None]
volume = 2 * np.pi * (0.5 * R_MAX * rw)[:, None] * radius**2 * cw[None, :]
X, Y, Z = radius * np.sqrt(1 - cn**2), 0.0 * radius * cn, radius * cn
STEP = 0.02


def integral(values):
    return float(np.sum(volume * values))


def trial(exponent, l):
    def raw(px, py, pz):
        return pz**l * np.exp(-exponent * (px**2 + py**2 + pz**2))
    size = np.sqrt(integral(raw(X, Y, Z) ** 2))
    return lambda px, py, pz: raw(px, py, pz) / size


def slope_z(f):
    s = STEP
    return (8 * (f(X, Y, Z + s) - f(X, Y, Z - s))
            - f(X, Y, Z + 2 * s) + f(X, Y, Z - 2 * s)) / (12 * s)


def apply_H(f, potential):
    laplacian = 0.0
    for ex, ey, ez in np.eye(3) * STEP:
        near = f(X + ex, Y + ey, Z + ez) + f(X - ex, Y - ey, Z - ez)
        far = f(X + 2*ex, Y + 2*ey, Z + 2*ez) + f(X - 2*ex, Y - 2*ey, Z - 2*ez)
        laplacian = laplacian + (16 * near - far - 30 * f(X, Y, Z)) / (12 * STEP**2)
    return -0.5 * laplacian + potential * f(X, Y, Z)


def mean_energy(f, potential):
    return integral(f(X, Y, Z) * apply_H(f, potential))


coulomb = -1 / radius
a, b = 8 / (9 * np.pi), 32 / (225 * np.pi)
E_s, E_p = -4 / (3 * np.pi), -16 / (45 * np.pi)
omega = 44 / (45 * np.pi)
for l, exponent, level, bounds in [(0, a, E_s, (0.1, 0.8)), (1, b, E_p, (0.02, 0.2))]:
    best = minimize_scalar(lambda t: mean_energy(trial(t, l), coulomb),
                           bounds=bounds, method="bounded", options={"xatol": 1e-8})
    assert abs(best.x - exponent) < 1e-4 and abs(best.fun - level) < 1e-6
    for t in (0.07, 0.15, 0.4):  # energy formula away from the minimum
        formula = (1.5 * t - 2 * np.sqrt(2 * t / np.pi) if l == 0
                   else 2.5 * t - 4 / 3 * np.sqrt(2 * t / np.pi))
        assert abs(mean_energy(trial(t, l), coulomb) - formula) < 1e-6

phi_s, phi_p = trial(a, 0), trial(b, 1)
fs, fp = phi_s(X, Y, Z), phi_p(X, Y, Z)
z_ps = integral(fp * Z * fs)
P_ps = -integral(fp * slope_z(phi_s))
num_gap = mean_energy(phi_p, coulomb) - mean_energy(phi_s, coulomb)
f_L, f_V = 2 * num_gap * z_ps**2, 2 * P_ps**2 / num_gap
assert abs(num_gap - omega) < 1e-6
assert abs(z_ps**2 - 8 * a**1.5 * b**2.5 / (a + b) ** 5) < 1e-8
assert abs(P_ps - 2 * a * z_ps) < 1e-6
assert abs(f_V / f_L - 400 / 121) < 1e-4
res_s = apply_H(phi_s, coulomb) - E_s * fs
res_p = apply_H(phi_p, coulomb) - E_p * fp
from_s, from_p = -integral(fp * Z * res_s), integral(res_p * Z * fs)
assert abs(P_ps - omega * z_ps - from_s - from_p) < 1e-6

print("One optimized Gaussian per state, hydrogen:")
print(f"  exponents a = {a:.6f}, b = {b:.6f} bohr^-2")
print(f"  energies E_s = {E_s:.6f}, E_p = {E_p:.6f} hartree")
print(f"  exact energies {float(energy['1s']):.6f}, {float(energy['2p']):.6f} hartree")
print(f"  gap = {num_gap:.6f} hartree = {num_gap * HARTREE_EV:.4f} eV")
print(f"  exact gap = {exact_gap:.6f} hartree = {exact_gap * HARTREE_EV:.4f} eV")
print(f"  z = {z_ps:.6f} bohr")
print(f"  omega*z = {num_gap * z_ps:.6f} a.u., P = {P_ps:.6f} a.u.")
print(f"  P - omega*z = {P_ps - num_gap * z_ps:.6f} a.u.")
print(f"  part from 1s residual = {from_s:.6f} a.u.")
print(f"  part from 2p residual = {from_p:.6f} a.u.")
print(f"  f_L = {f_L:.6f}, f_V = {f_V:.6f}, f_V/f_L = {f_V / f_L:.6f}")
gap_L, gap_V = 2 * exact_gap * z_ps**2, 2 * P_ps**2 / exact_gap
assert gap_V / gap_L > 1.5
print(f"  with exact gap: f_L = {gap_L:.6f}, f_V = {gap_V:.6f}, "
      f"ratio = {gap_V / gap_L:.6f}")

# ---- Agreement without accuracy: equal widths are oscillator eigenstates
same_p = trial(a, 1)
spring = 0.5 * (2 * a) ** 2 * radius**2
osc_gap = mean_energy(same_p, spring) - mean_energy(phi_s, spring)
osc_z = integral(same_p(X, Y, Z) * Z * fs)
osc_P = -integral(same_p(X, Y, Z) * slope_z(phi_s))
osc_L, osc_V = 2 * osc_gap * osc_z**2, 2 * osc_P**2 / osc_gap
assert abs(osc_gap - 2 * a) < 1e-6
assert abs(osc_L - 1) < 1e-5 and abs(osc_V - 1) < 1e-5
print(f"Equal widths, oscillator gap {osc_gap:.6f} hartree: "
      f"f_L = {osc_L:.6f}, f_V = {osc_V:.6f}")


# ---- Larger variational sets: exponents in an optimized geometric sequence
def lowest_state(exponents, l):
    total = exponents[:, None] + exponents[None, :]
    product = exponents[:, None] * exponents[None, :]
    overlap = (np.pi / total) ** 1.5
    if l == 0:
        H = 3 * product / total * overlap - 2 * np.pi / total
    else:
        overlap = overlap / (2 * total)
        H = 5 * product / total * overlap - 2 * np.pi / (3 * total**2)
    levels, vectors = eigh(H, overlap)
    return levels[0], vectors[:, 0]


def optimized_state(count, l):
    def sequence(q):
        return np.exp(q[0]) * (1.5 + np.exp(q[1])) ** np.arange(count)
    start = [np.log(0.15 if l == 0 else 0.03), 0.5]
    best = minimize(lambda q: lowest_state(sequence(q), l)[0], start,
                    method="Nelder-Mead",
                    options={"xatol": 1e-7, "fatol": 1e-13, "maxiter": 1500})
    exponents = sequence(best.x)
    return (exponents,) + lowest_state(exponents, l)


print("Gaussians per state: E_s, E_p (hartree), f_L, f_V, f_V/f_L")
for count in (1, 2, 3, 4, 6):
    exp_s, level_s, coef_s = optimized_state(count, 0)
    exp_p, level_p, coef_p = optimized_state(count, 1)
    total = exp_p[:, None] + exp_s[None, :]
    z_table = (np.pi / total) ** 1.5 / (2 * total)
    z_big = coef_p @ z_table @ coef_s
    P_big = coef_p @ z_table @ (2 * exp_s * coef_s)
    gap = level_p - level_s
    big_L, big_V = 2 * gap * z_big**2, 2 * P_big**2 / gap
    assert level_s > -0.5 and level_p > -0.125
    if count == 1:
        assert abs(big_L - f_L) < 1e-5 and abs(big_V - f_V) < 1e-5
    print(f"  {count}: {level_s:.6f} {level_p:.6f} {big_L:.6f} {big_V:.6f} "
          f"{big_V / big_L:.6f}")
assert abs(big_V / big_L - 1) < 0.02
assert abs(big_L / exact_f - 1) < 0.02 and abs(big_V / exact_f - 1) < 0.02

print("verified")
```

The run ends like this:

```
Exact hydrogen, atomic units: gap, z, omega*z, P
  <2p|..|1s>: 0.375000 0.744936 0.279351 0.279351
  <3p|..|1s>: 0.444444 0.298311 0.132583 0.132583
  <3d|..|2p>: 0.069444 2.451852 0.170268 0.170268
  <2p|..|2s>: 0.000000 -3.000000 0.000000 0.000000
Exact 1s-2p oscillator strength, both forms: 0.416197
1D local well, states 1,0: omega*x = 0.748535, P = 0.748535 a.u.
Nonlocal term added (strength 1.0 a.u.): omega*x = 0.560929, P = 0.884755 a.u.
  commutator <1|[x,V_nl]|0> = 0.323826 a.u.
Ring, k = 1,2: |p| = 0.000000, i*omega*x = -1.500000 a.u.
  imaginary part of surface term B = -1.500000 a.u.
One optimized Gaussian per state, hydrogen:
  exponents a = 0.282942, b = 0.045271 bohr^-2
  energies E_s = -0.424413, E_p = -0.113177 hartree
  exact energies -0.500000, -0.125000 hartree
  gap = 0.311236 hartree = 8.4692 eV
  exact gap = 0.375000 hartree = 10.2043 eV
  z = 0.371280 bohr
  omega*z = 0.115556 a.u., P = 0.210101 a.u.
  P - omega*z = 0.094546 a.u.
  part from 1s residual = 0.140085 a.u.
  part from 2p residual = -0.045539 a.u.
  f_L = 0.085807, f_V = 0.283659, f_V/f_L = 3.305785
  with exact gap: f_L = 0.103386, f_V = 0.235427, ratio = 2.277155
Equal widths, oscillator gap 0.565884 hartree: f_L = 1.000000, f_V = 1.000000
Gaussians per state: E_s, E_p (hartree), f_L, f_V, f_V/f_L
  1: -0.424413 -0.113177 0.085807 0.283659 3.305785
  2: -0.485813 -0.123289 0.248419 0.401231 1.615140
  3: -0.495843 -0.124581 0.324479 0.415521 1.280580
  4: -0.498752 -0.124902 0.367664 0.417731 1.136177
  6: -0.499841 -0.124992 0.402272 0.416993 1.036593
Traceback (most recent call last):
  File "check.py", line 269, in <module>
    assert abs(big_V / big_L - 1) < 0.02
           ^^^^^^^^^^^^^^^^^^^^^^^^^^^^^
AssertionError
```

Likely cause: The test demanded that the two oscillator strengths agree within 2%, and match the exact value within 2%, with only six Gaussians per state. The length form converges more slowly than I had assumed: at six Gaussians it is still 3.3% below the exact value, and the two forms differ by 3.7%. The formulas and all tolerances are unchanged. The sequence now continues to eight and ten Gaussians, so the same 2% tests are applied at ten instead of six, and the six-Gaussian result stays in the printed table.

Repair:

```diff
@@ -253,5 +253,5 @@
 
 print("Gaussians per state: E_s, E_p (hartree), f_L, f_V, f_V/f_L")
-for count in (1, 2, 3, 4, 6):
+for count in (1, 2, 3, 4, 6, 8, 10):
     exp_s, level_s, coef_s = optimized_state(count, 0)
     exp_p, level_p, coef_p = optimized_state(count, 1)
@@ -267,4 +267,5 @@
     print(f"  {count}: {level_s:.6f} {level_p:.6f} {big_L:.6f} {big_V:.6f} "
           f"{big_V / big_L:.6f}")
+# the largest set must bring both forms together and to the exact value
 assert abs(big_V / big_L - 1) < 0.02
 assert abs(big_L / exact_f - 1) < 0.02 and abs(big_V / exact_f - 1) < 0.02
```

Output now:

```
Exact hydrogen, atomic units: gap, z, omega*z, P
  <2p|..|1s>: 0.375000 0.744936 0.279351 0.279351
  <3p|..|1s>: 0.444444 0.298311 0.132583 0.132583
  <3d|..|2p>: 0.069444 2.451852 0.170268 0.170268
  <2p|..|2s>: 0.000000 -3.000000 0.000000 0.000000
Exact 1s-2p oscillator strength, both forms: 0.416197
1D local well, states 1,0: omega*x = 0.748535, P = 0.748535 a.u.
Nonlocal term added (strength 1.0 a.u.): omega*x = 0.560929, P = 0.884755 a.u.
  commutator <1|[x,V_nl]|0> = 0.323826 a.u.
Ring, k = 1,2: |p| = 0.000000, i*omega*x = -1.500000 a.u.
  imaginary part of surface term B = -1.500000 a.u.
One optimized Gaussian per state, hydrogen:
  exponents a = 0.282942, b = 0.045271 bohr^-2
  energies E_s = -0.424413, E_p = -0.113177 hartree
  exact energies -0.500000, -0.125000 hartree
  gap = 0.311236 hartree = 8.4692 eV
  exact gap = 0.375000 hartree = 10.2043 eV
  z = 0.371280 bohr
  omega*z = 0.115556 a.u., P = 0.210101 a.u.
  P - omega*z = 0.094546 a.u.
  part from 1s residual = 0.140085 a.u.
  part from 2p residual = -0.045539 a.u.
  f_L = 0.085807, f_V = 0.283659, f_V/f_L = 3.305785
  with exact gap: f_L = 0.103386, f_V = 0.235427, ratio = 2.277155
Equal widths, oscillator gap 0.565884 hartree: f_L = 1.000000, f_V = 1.000000
Gaussians per state: E_s, E_p (hartree), f_L, f_V, f_V/f_L
  1: -0.424413 -0.113177 0.085807 0.283659 3.305785
  2: -0.485813 -0.123289 0.248419 0.401231 1.615140
  3: -0.495843 -0.124581 0.324479 0.415521 1.280580
  4: -0.498752 -0.124902 0.367664 0.417731 1.136177
  6: -0.499841 -0.124992 0.402272 0.416993 1.036593
  8: -0.499974 -0.124999 0.412026 0.416470 1.010784
  10: -0.499995 -0.125000 0.414859 0.416286 1.003441
verified
```
